\section*{Stacking classes, hexagonality and period of 15R silicon carbide}

\section{Problem}

Silicon carbide crystallizes in many polytypes. They are built from the same unit, a bilayer made of one silicon layer and one carbon layer, and differ in how the bilayers are stacked. Each bilayer is a triangular lattice with lateral constant $a$ and can occupy one of three lateral positions, A, B or C. Adjacent bilayers never share a letter. A step A$\to$B$\to$C$\to$A is called plus, and a step in the reverse direction minus.

In the polytype 15R, three plus steps are followed by two minus steps, and this 3-2 block repeats without end. A bilayer is called hexagonal (h) if the bilayers just below and just above it have the same letter, and cubic (c) if their letters differ. The hexagonality is the number of h bilayers divided by the number of all bilayers. Take $a=0.308$ nm and a mean bilayer height $d=0.252$ nm, both rough typical values for SiC.

\begin{enumerate}
\item[(a)] Write the letters, classify each bilayer as h or c, and find the hexagonality.
\item[(b)] What distinguishes the two classes in terms of atomic bonds?
\item[(c)] Find the shortest translation along the stacking axis that maps the crystal onto itself, in bilayers and in nanometres.
\item[(d)] Is there a lattice translation that climbs fewer bilayers if a lateral shift is allowed? Use the answer to explain the letter R, and find its signature in diffraction.
\item[(e)] Does the hexagonality determine the period? Compare the 3-2 block with a 4-1 block, then treat any block of $m$ plus and $n$ minus steps.
\item[(f)] Estimate how far unequal bilayer heights, distorted tetrahedra and heating to 450 K move the period. What does a single stacking error, a 3-3 block in place of a 3-2 block, do?
\end{enumerate}

\section{Solution}

\subsection*{(a) Letters, classes and hexagonality}

Number the positions A, B, C as $s=0,1,2$ and count modulo 3. Let $\sigma_j=+1$ or $-1$ be the step from bilayer $j$ to bilayer $j+1$, so that
\begin{equation}
s_{j+1}\equiv s_j+\sigma_j \pmod 3 .
\label{eq:step}
\end{equation}
Start at A and follow $+++--$. The plus steps lead through B and C back to A; the two minus steps then lead to C and to B. The first five bilayers are therefore ABCAC, and the next block starts at B. Repeating the same steps from B gives BCABA, and from C it gives CABCB. The following bilayer is A again:
\begin{equation}
\text{ABCAC}\;\;\text{BCABA}\;\;\text{CABCB}\;\;|\;\;\text{A}\ldots
\end{equation}

To classify bilayer $j$, compare its two neighbours. Applying Eq.~(\ref{eq:step}) twice gives
\begin{equation}
s_{j+1}-s_{j-1}\equiv\sigma_{j-1}+\sigma_j \pmod 3 .
\label{eq:class}
\end{equation}
If the steps into and out of the bilayer have opposite signs, the sum is zero, the neighbours share a letter, and the bilayer is h. If the signs are equal, the sum is $+2$ or $-2$. Neither is a multiple of 3, so the letters differ and the bilayer is c. An h bilayer thus sits wherever the stacking direction turns.

In the first block, bilayer 0 is entered by the last minus step of the block below and left by a plus step, so it is h. Bilayers 1 and 2 lie between two plus steps and are c. Bilayer 3 is entered by a plus step and left by a minus step, so it is h. Bilayer 4 lies between two minus steps and is c. The block reads
\begin{equation}
\text{h\,c\,c\,h\,c}.
\end{equation}
The run of three contributes one h and two c, and the run of two contributes one h and one c. The hexagonality is
\begin{equation}
H=\frac{1+1}{3+2}=\frac25=0.400 .
\end{equation}
The later blocks start from other letters, but Eq.~(\ref{eq:class}) contains the steps alone, so their classes are the same. Fifteen bilayers contain six h and nine c.

Two limits explain the names. If the steps alternate in sign, every bilayer is h and $H=1$; this is the hexagonal wurtzite stacking, 2H. If all steps have one sign, every bilayer is c and $H=0$; this is the cubic zincblende stacking, 3C. In this measure, 15R lies two fifths of the way from the cubic to the hexagonal limit.

\subsection*{(b) The atomic meaning of h and c}

Place the silicon atoms of bilayer $j$ at height $jd$ and its carbon atoms directly above them at $(j+\tfrac34)d$. The vertical Si--C bond joining them is the axial bond. A bilayer here thus means two layers joined by axial bonds. The name is also used for the flatter pair joined by slanted bonds, silicon of bilayer $j$ and carbon of bilayer $j-1$; labelled by its silicon positions, that pair gives the same letters. The silicon atom has three more bonds, slanting down to carbon atoms of bilayer $j-1$, and the carbon atom has three more, slanting up to silicon atoms of bilayer $j+1$.

Seen from above, the three nearest sites one plus step away lie in three directions $120^\circ$ apart. Call this set $U$. The nearest sites one minus step away lie in the opposite directions, the set $-U$, which is $U$ turned by $60^\circ$.

Suppose bilayer $j$ is entered by a plus step. Seen from bilayer $j$, the bilayer below is then one minus step away, so the lower bonds point along $-U$. There are two cases.
\begin{itemize}
\item The step out is minus. The upper bonds also point along $-U$. Seen along the axial bond, upper and lower bonds coincide: they are eclipsed, with torsion angle $0^\circ$. This is an h bilayer.
\item The step out is plus. The upper bonds point along $U$, halfway between the lower ones. They are staggered, with torsion angle $60^\circ$. This is a c bilayer.
\end{itemize}
If the step in is minus, all signs are reversed and the conclusion is the same. Torsion angles measured on atomic coordinates built from the letters, with bonds identified by distance, are $0^\circ$ for the h bilayers and $60^\circ$ for the c bilayers of the 15-bilayer sequence.

Both kinds of bilayer give every atom four bonds to atoms of the other element. The classes differ in the arrangement beyond the nearest neighbours, which is why polytypes can have the same composition and nearly the same bond lengths and still be different crystals.

\subsection*{(c) The period along the stacking axis}

A vertical translation must carry silicon atoms to silicon atoms, so it climbs a whole number $N$ of bilayers. It must satisfy two conditions.

First, it must reproduce the sequence of steps. The change from a minus step to a plus step occurs once in every five bilayers, at the start of each block. A translation that preserves the steps carries one such change to another, so $N=5p$ with a positive integer $p$.

Secondly, it must reproduce the letters, since a vertical translation allows no lateral shift. One block changes the letter by
\begin{equation}
\Delta s=3\times(+1)+2\times(-1)=+1 ,
\label{eq:net}
\end{equation}
and $p$ blocks change it by $p$. The letters return when $p$ is a multiple of 3. The smallest choice is $p=3$, so
\begin{equation}
N=3\times5=15 ,\qquad
c=15d=15\times0.252\ \text{nm}=3.780\ \text{nm}.
\end{equation}
The conventional period is about 3.8 nm, or 38 \AA. This is the number 15 in the name of the polytype. A single block is 1.260 nm high, but after one block each bilayer is replaced by one with the next letter, so that height is not a vertical period.

\subsection*{(d) The shorter oblique translation and the letter R}

Equation~(\ref{eq:net}) says that $s_{j+5}\equiv s_j+1$ for every $j$. Climbing five bilayers and moving sideways by one plus step therefore maps the crystal onto itself. Let $\mathbf a_1$ and $\mathbf a_2$ be lateral lattice vectors of length $a$ at $120^\circ$, so that $\mathbf a_1\cdot\mathbf a_2=-a^2/2$, and let the plus step be
\begin{equation}
\mathbf r=\tfrac13(\mathbf a_1+2\mathbf a_2).
\end{equation}
Its squared length is
\begin{equation}
|\mathbf r|^2=\tfrac19\left(a^2+4a^2+4\,\mathbf a_1\cdot\mathbf a_2\right)
=\tfrac19\left(5a^2-2a^2\right)=\frac{a^2}{3}.
\end{equation}
The oblique translation $\mathbf t=\mathbf r+5d\,\hat{\mathbf z}$ has the length
\begin{align}
|\mathbf t|&=\sqrt{\frac{a^2}{3}+(5d)^2}
=\sqrt{\frac{(0.308)^2}{3}+(1.260)^2}\ \text{nm}\nonumber\\
&=1.272\ \text{nm}.
\end{align}
No lattice translation climbs between one and four bilayers, because the steps repeat after multiples of five.

A rotation by $120^\circ$ about a vertical axis through an A site maps each of the three sets of sites A, B and C onto itself, so it is a symmetry of the whole stack. Applied to $\mathbf t$, it produces two more lattice translations of the same length, and the three make equal angles with one another. They span a rhombohedral cell, hence the letter R.

This cell is primitive. The lateral parts of the three vectors end at the corners of an equilateral triangle with circumradius $a/\sqrt3$ and therefore side $a$. The cell volume is the height $5d$ times twice the triangle's area, $5d\times\sqrt3a^2/2$. The factor $\sqrt3a^2/2$ is the area per site in one bilayer, so the cell holds five Si--C pairs. No smaller cell is possible, because the purely lateral translations form the triangular lattice with this area per site, and every other lattice translation climbs or descends at least five bilayers. The conventional hexagonal cell has the same base and the height $15d$, and holds fifteen. The value 3.780 nm is thus the height of the conventional cell, not the length of the shortest oblique repeat.

Diffraction shows the difference. In units of $\mathbf a_1$, $\mathbf a_2$ and $c\,\hat{\mathbf z}$, the components of $\mathbf t$ are $(\tfrac13,\tfrac23,\tfrac13)$. For the reflection $hkl$, where $h$ is now an index and not a class, each block scatters with the amplitude of the block below it times the phase factor
\begin{equation}
w=\exp\!\left[\frac{2\pi i}{3}(h+2k+l)\right].
\end{equation}
The three blocks of the conventional cell add up to $F=F_{\text{block}}(1+w+w^2)$. If $h+2k+l$ is a multiple of 3, the bracket is 3. Otherwise $w\neq1$ while $w^3=1$, and
\begin{equation}
1+w+w^2=\frac{1-w^3}{1-w}=0 .
\end{equation}
In the row $10l$ the condition is that $1+l$ be a multiple of 3. Direct summation over the fifteen bilayers, each scattering with unit amplitude, leaves $l=2,5,8,11,14$ in the range 0 to 14. Two of every three positions in the row are empty. If all steps are reversed, $\mathbf r$ changes sign and the surviving values become $l=1,4,7,10,13$; the two orientations are twins of each other.

In the row $00l$ the lateral positions drop out of the phases, so the letters have no direct effect. For equal bilayer heights its amplitude is a sum of $\exp(2\pi i\,lj/15)$ over $j=0,\ldots,14$, which vanishes unless $l$ is a multiple of 15. Those reflections measure $d$ and not the stacking order. If h and c bilayers differ slightly in height, weak reflections also appear at other multiples of 3.

\subsection*{(e) Hexagonality does not determine the period}

Consider four plus steps followed by one minus step. Starting from A, the bilayers are ABCAB, and the next one is A. Bilayers 0 and 4 lie at the turns, so the block reads hccch and
\begin{equation}
H=\frac25 ,
\end{equation}
as for the 3-2 block. The net letter change, however, is $4-1=3\equiv0$. The letters return after one block, and the period is five bilayers. With the same $d$ this is 1.260 nm, one third of the period of 15R. The hexagonality counts the turns, whereas the period also depends on how far the stack has moved sideways between them.

The general block of $m$ plus and $n$ minus steps, both at least 1, follows from the same two arguments. It has two turns, hence
\begin{equation}
H=\frac{2}{m+n}.
\end{equation}
A vertical translation must contain a whole number $p$ of blocks, and $p(m-n)$ must be a multiple of 3. Since 3 is prime, either $m-n$ is a multiple of 3 and $p=1$ suffices, or $p$ itself must be a multiple of 3:
\begin{equation}
N=\begin{cases}
m+n, & m-n \text{ a multiple of }3,\\
3(m+n), & \text{otherwise.}
\end{cases}
\end{equation}
A direct search through the letter sequences for all $m$ and $n$ from 1 to 6 gives the same periods and hexagonalities.

Equal runs have $m-n=0$ and need one block: 1-1 is 2H with $H=1$, 2-2 is 4H with $H=\tfrac12$, and 3-3 is 6H with $H=\tfrac13$. The block 3-2 lies between the last two in hexagonality, yet its period is much longer because its net step, $3-2=1$, is not a multiple of 3. The limit of long runs needs care as well. As $m+n$ grows, $H$ tends to zero, the cubic value, but the period grows without bound instead of approaching the three bilayers of 3C. Rare turns make the crystal locally cubic without restoring the cubic period.

\subsection*{(f) What the simple count leaves out}

\paragraph{Shape of the tetrahedra.} If the axial bond, of length $3d/4$, equals the slanted bonds, which extend $a/\sqrt3$ sideways and $d/4$ vertically, then
\begin{equation}
\frac{9d^2}{16}=\frac{a^2}{3}+\frac{d^2}{16}
\;\Rightarrow\;
\frac{d^2}{2}=\frac{a^2}{3}
\;\Rightarrow\;
d=a\sqrt{\frac23}.
\end{equation}
For $a=0.308$ nm this gives 0.2515 nm, and the period changes by $-0.008$ nm. The shift is no measurement of a distortion: $d$ is given to the nearest 0.001 nm, and half of that, multiplied by 15, is also about 0.008 nm.

\paragraph{Unequal heights.} If $d$ is the mean height in 15R itself, $c=15d$ holds whatever the individual heights are. An error arises if $d$ is taken from a cubic stack. Suppose that h bilayers are taller than c bilayers by 0.3\,\%, a rough allowance. The six h bilayers then add
\begin{equation}
6\times0.003\times0.252\ \text{nm}=0.0045\ \text{nm}.
\end{equation}

\paragraph{Temperature.} With a rough expansion coefficient of $4.5\times10^{-6}$ K$^{-1}$, which is on the high side for SiC in this temperature range and so overestimates the shift, heating from 300 K to 450 K adds
\begin{equation}
3.780\ \text{nm}\times4.5\times10^{-6}\ \text{K}^{-1}\times150\ \text{K}
=0.0026\ \text{nm}.
\end{equation}

The magnitudes of the three changes sum to 0.015 nm, or 0.4\,\% of $c$. The period remains 3.8 nm to two figures. The hexagonality is a ratio of counts, and none of these changes affects it as long as the stacking order survives.

\paragraph{A stacking error.} Let one 3-2 block in a group of three become 3-3. The group now has the runs 3-2-3-2-3-3 and contains 16 bilayers instead of 15. Its height is $16\times0.252\ \text{nm}=4.032$ nm, which is 0.252 nm or 6.7\,\% more than $c$. The number of turns is still six, so the added bilayer is cubic and the local hexagonality falls to
\begin{equation}
\frac{6}{16}=0.375 .
\end{equation}
The comparison is between equal numbers of blocks, and the percentage depends on how many are grouped: the one extra bilayer is 20\,\% of a single block and 6.7\,\% of three. The 16 bilayers are not a new vertical period. Their net letter change is $1+1+0=+2$, which is not a multiple of 3, so a crystal built by repeating this group would have a vertical period of $3\times16=48$ bilayers. For equal bilayer heights, a film with a fixed number of bilayers keeps its thickness through the error; its blocks are displaced.

The displacement persists above the error. There the blocks are again perfect, but each starts one bilayer higher than it would have done. Lattice translations of 15R climb multiples of five bilayers, so a displacement by one bilayer is not among them, and no added lateral shift can make it one. The upper crystal is out of registry with the continuation of the lower one, although both are perfect 15R.

\paragraph{The real material.} The inputs are typical of SiC, and a period of roughly 3.8 nm is that of real 15R crystals. Power devices are normally made from 4H, and 15R matters to them mainly as an unwanted inclusion formed during crystal growth. The distinction has electrical consequences, because the band gap depends on the polytype: it is roughly 2.4 eV in 3C and 3.2 eV in 4H. Of the departures estimated here, a stacking error is of a different kind. The other three effects together change the period by about 0.4\,\%, or 0.015 nm, and leave the periodicity intact. One wrong block inserts a whole bilayer, 0.252 nm, and breaks the periodicity across it. The numerical output lists the values used in these estimates.

\section*{Table of computed values}
\begin{verbatim}
Lateral lattice constant a (rough input): 0.308 nm
Mean bilayer height d (rough input): 0.252 nm
Letters of one vertical period: ABCACBCABACABCB
Classes of these bilayers: hcchchcchchcchc
Hexagonal bilayers per vertical period: 6
Cubic bilayers per vertical period: 9
Hexagonality: 2/5 = 0.400
Torsion angle, first h bilayer: 0.0 degrees
Torsion angle, first c bilayer: 60.0 degrees
Vertical period: 15 bilayers
Conventional period c: 3.780 nm = 37.8 angstrom
Height of one 3-2 block: 1.260 nm
Si-C pairs in the primitive cell: 5
Length of oblique primitive vector: 1.272 nm
Allowed l in the 10l row, 0 to 14: [2, 5, 8, 11, 14]
4-1 block: hexagonality 0.400, period 5 bilayers
4-1 block: period with the same d: 1.260 nm
Bilayer height for ideal tetrahedra: 0.2515 nm
Change of c for ideal tetrahedra: -0.0078 nm
Assumed h-c height difference (rough): 0.3 %
Change of c from h-c height difference: 0.0045 nm
Expansion coefficient (rough input): 4.5e-06 1/K
Temperatures compared: 300 K and 450 K
Change of c from thermal expansion: 0.0026 nm
Sum of these three magnitudes: 0.0149 nm
Sum relative to c: 0.39 %
Faulted stretch (one 3-3 block): 16 bilayers
Thickness of faulted stretch: 4.032 nm
Extra thickness from the fault: 0.252 nm
Extra thickness relative to c: 6.7 %
Hexagonal bilayers in faulted stretch: 6
Hexagonality of faulted stretch: 0.375
\end{verbatim}
